# Valley number and saturation current in a degenerate ballistic channel, part 2

This problem asks how the saturation current of an atomically thin transistor depends on its number of valleys \(g\), with the mass \(m\) held fixed. The valleys are identical, isotropic and parabolic. Electrons travel along the \(x\) axis from source to drain over a barrier, without scattering. The spin factor is \(s=2\), and \(q>0\) is the elementary charge. The source Fermi level lies \(\eta\) above the barrier top, where the sheet density is \(n\). \(J\) is the current per unit width, \(v=J/(qn)\) the injection velocity and \(k_F\) the Fermi wave number.

At zero temperature the current saturates for drain bias \(qV_D\ge\eta\), and parts (a) to (c) give

\[
n=\frac{sgm\eta}{4\pi\hbar^2},\qquad
J_0(\eta)=\frac{q\,sg\sqrt{2m}\,\eta^{3/2}}{3\pi^2\hbar^2},\qquad
v=\frac{4\hbar k_F}{3\pi m},\qquad k_F=\sqrt{\frac{8\pi n}{sg}} .
\]

Thus \(J\propto g\) at fixed \(\eta\) and \(J\propto g^{-1/2}\) at fixed \(n\). A direct sum on a momentum grid confirmed both laws.

In part (d), \(C\) is the insulator capacitance per unit area and \(V\) the gate overdrive, measured from the point where \(\eta=0\) and, at zero temperature, \(n=0\). The gate equation is \(qV=\eta+q^2n/C\). At zero temperature, \(\eta=qV/(1+x)\), where the ratio \(x\) and the quantum capacitance \(C_Q\) are

\[
x=\frac{C_Q}{C}=gr,\qquad C_Q=\frac{q^2sgm}{4\pi\hbar^2},\qquad
r=\frac{q^2sm}{4\pi\hbar^2C}.
\]

At fixed \(V\), \(J\propto g/(1+gr)^{3/2}\). The quantum-capacitance limit is \(x\ll1\); for \(x\gg1\) the gate holds the charge. Part (e) gives the local exponent

\[
p=\frac{d\ln J}{d\ln g}=-\frac12+\frac{3}{2(1+x)},
\]

and the greatest current at \(x=2\), \(g=2/r\).

At temperature \(T\), with left-moving states empty, part (f) gives

\[
n=\frac{sgm\,k_BT}{4\pi\hbar^2}\,\ln\!\left(1+e^{\eta/k_BT}\right),\qquad
J=\int_0^\infty\frac{dJ_0}{d\varepsilon}\,f\,d\varepsilon ,
\]

with \(f(\varepsilon)=1/(e^{(\varepsilon-\eta)/k_BT}+1)\) and \(\varepsilon\) the energy above the barrier top.

### (g) Find the current of a two-valley channel in the regime of monolayer MoS\(_2\).

Take \(m=0.5\,m_0\), where \(m_0\) is the free-electron mass, and \(g=2\) for the valleys at the K points. The insulator has an equivalent oxide thickness of \(t=1\) nm, meaning that its capacitance equals that of 1 nm of SiO\(_2\) with relative permittivity 3.9. The overdrive and the drain bias are both 0.5 V. These are rough values for a strongly scaled device.

**Solution.** The insulator capacitance is

\[
C=\frac{3.9\,\varepsilon_0}{t}=3.453\ \mu{\rm F/cm^2},
\]

where \(\varepsilon_0\) is the vacuum permittivity. The formula of part (d) gives \(C_Q=33.46\ \mu\)F/cm\(^2\), so

\[
x=\frac{33.46}{3.453}=9.69,\qquad
\eta=\frac{0.5\ {\rm eV}}{1+9.69}=0.0468\ {\rm eV}.
\]

Less than a tenth of the overdrive moves the barrier. The rest lies across the insulator and sets the charge:

\[
n=\frac{C(V-\eta/q)}{q}
=\frac{3.453\times10^{-6}\times0.4532}{1.602\times10^{-19}}\ {\rm cm^{-2}}
=9.77\times10^{12}\ {\rm cm^{-2}} .
\]

With \(sg=4\), the Fermi wave number is \(k_F=\sqrt{2\pi n}=0.783\) nm\(^{-1}\), and the injection velocity is \(v=4\hbar k_F/(3\pi m)=7.70\times10^6\) cm/s. The current is

\[
J=qnv=1.602\times10^{-19}\times9.77\times10^{12}\times7.70\times10^{6}\ {\rm A/cm}
\approx12.05\ {\rm A/cm}=1.205\ {\rm mA/\mu m}.
\]

The drain bias satisfies \(qV_D\ge\eta\) by a wide margin. The local exponent is

\[
p=-\frac12+\frac{3}{2\times10.69}=-0.36 .
\]

A numerical solution of the gate equation, differentiated with respect to \(g\), agrees with this exponent within 0.001. The channel lies on the side of fixed charge but has not reached the limiting value \(-1/2\).

### (h) Compare different valley numbers for this device, and find what would reverse the trend.

**Solution.** The table gives the zero-temperature current in \(\mu\)A/\(\mu\)m. The first column holds \(\eta\) at the value of part (g), the second holds \(n\), and the third holds the overdrive and the insulator. The mass is the same throughout, so the rows with \(g\ne2\) describe hypothetical channels.

| \(g\) | fixed \(\eta\) | fixed \(n\) | fixed \(V\) |
|---|---|---|---|
| 1 | 602 | 1704 | 1490 |
| 2 | 1205 | 1205 | 1205 |
| 4 | 2410 | 852 | 915 |
| 6 | 3615 | 696 | 766 |

From two to four valleys the current at fixed overdrive falls by the factor \(915/1205=0.76\). At fixed charge the factor is 0.71. The difference arises because more valleys raise \(C_Q\), and so raise the series capacitance and the charge a little.

The continuous optimum is \(g=2/r=2/4.845=0.41\). It lies below one, so at zero temperature a single valley is the best integer choice for this mass and insulator.

A thinner insulator moves the device towards the other limit, because \(x\) is proportional to \(t\). For two valleys the turning point \(x=2\) needs an equivalent thickness of 0.206 nm. The value \(x=0.1\), near the quantum-capacitance limit, needs 0.0103 nm. With a relative permittivity of 20 the physical thickness is larger by \(20/3.9\), but that still gives only 0.05 nm in the second case, less than the size of an atom. A solid insulator of this permittivity cannot bring this channel to the quantum-capacitance limit.

A lighter mass also lowers \(x\). For a mass ten times smaller and the same insulator, the optimum is \(g=4.13\). Comparing \(g/(1+gr)^{3/2}\) with \(r=0.4845\) gives 0.794 for four valleys and 0.790 for five, so four is the best integer. The Fermi level would then lie \(0.5/(1+4\times0.4845)=0.17\) eV above the barrier top, and the parabolic band would have to be checked at that energy.

### (i) How far do temperature and the details of the band move the result?

**Solution.** At 300 K, \(k_BT=25.85\) meV and \(\eta/k_BT\) is only about 1.8 for the zero-temperature \(\eta\). The gas is not strongly degenerate. Solving the gate equation with the thermal density of part (f) gives \(\eta=42.7\) meV and \(J=1538\ \mu\)A/\(\mu\)m, 28 % above the zero-temperature current at the same overdrive. The density rises by only 0.9 %, so nearly all of the increase comes from faster electrons.

The effect on the valley law is larger. At 300 K the local exponent at fixed charge is \(-0.22\) in place of \(-0.50\), and at fixed overdrive it is \(-0.09\) in place of \(-0.36\). At room temperature this model channel thus responds only weakly to small changes in \(g\) about two. The second value keeps the zero of \(V\) of part (d), which is no threshold at 300 K: at \(\eta=0\) the channel already holds \(3.7\times10^{12}\) cm\(^{-2}\). If the threshold is set by a fixed off-current, as in a circuit, the overdrive falls by \((k_BT/q)\ln g\) as valleys are added, and the exponent is \(-0.15\).

Drain injection and the details of the band have smaller effects:

- The drain injects about \(10^{-8}\) of the source current at 300 K.
- A spin splitting of roughly 3 meV lowers the zero-temperature current by 0.4 % if the overdrive is measured from the lower spin band. The upper band then starts 3 meV higher, and less charge enters it. At fixed charge the current would instead rise very slightly, because \(\eta^{3/2}\) grows faster than linearly and the lower band gains more current than the upper one loses.
- Six further valleys, the Q valleys, placed roughly 0.2 eV higher and given the same mass, hold 0.4 % of the charge at 300 K and change the current there by \(-0.1\) %. Their energy is uncertain, and their share grows quickly if they lie lower: at 0.1 eV they hold 13 % of the charge and change the current by \(-3.6\) %.
- The ratio of \(\eta\) to a band gap of roughly 2 eV is 2.3 %, which sets the scale of the departure from a parabolic band.

### (j) How far do tunnelling, scattering and the source contact move it?

**Solution.** For tunnelling, take a channel 10 nm long and a parabolic barrier that falls by 0.1 eV at 5 nm from its top. Equating \(\tfrac12m\omega^2(5\ {\rm nm})^2\) to 0.1 eV gives \(\hbar\omega=34.9\) meV. An electron whose energy along \(x\) lies \(\varepsilon\) above the top passes an inverted parabola with the known probability \(1/(1+e^{-2\pi\varepsilon/\hbar\omega})\). The transverse wave number can range over \(\pm\sqrt{2m(\eta-\varepsilon)}/\hbar\), so the current is the integral of this probability weighted by \(\sqrt{\eta-\varepsilon}\). It exceeds the classical value by 1.8 % at fixed \(\eta\): tunnelling below the top slightly outweighs reflection above it. This number belongs to the ideal parabola and grows roughly as \((\hbar\omega/\eta)^2\). The barrier chosen is soft, since a drain bias of 0.5 V makes the band fall by about 0.5 eV towards the drain. A fall of 0.5 eV at 5 nm on both sides would give about 10 %.

Scattering matters more. Let \(\tau\) be the scattering time and \(\lambda\) the mean free path for backscattering, defined so that a layer of length \(\ell\) transmits the fraction \(\mathcal T=\lambda/(\lambda+\ell)\). With density of states \(D\) at the Fermi level, the ballistic conductance per width is \(q^2D\langle|v_x|\rangle/2\), because half the states move right. The diffusive conductivity is \(q^2D\langle v_x^2\rangle\tau\). For \(\ell\gg\lambda\) the conductance is the ballistic one times \(\lambda/\ell\), and it must equal the conductivity divided by \(\ell\). Averaging over directions at the Fermi velocity \(v_F=\hbar k_F/m\) gives

\[
\lambda=\frac{2\tau\langle v_x^2\rangle}{\langle|v_x|\rangle}
=\frac{2\tau\,v_F^2/2}{2v_F/\pi}=\frac{\pi v_F\tau}{2}=\frac{\pi\hbar k_F\mu}{2q},
\]

where \(\mu=q\tau/m\) is the mobility. A rough mobility of 50 cm\(^2\)/Vs gives \(\lambda=4.05\) nm.

Suppose that scattering is elastic and returns every right-moving electron with the same probability \(1-\mathcal T\). If the right-movers have density \(n_+\), the total is \(n=n_+(2-\mathcal T)\) and the net current is \(\mathcal Tqn_+v(n_+)\), with \(v\propto\sqrt{n_+}\). At fixed \(n\),

\[
\frac{J}{J_{\rm ballistic}}=\mathcal T\left(\frac{n_+}{n}\right)^{3/2}=\frac{\mathcal T}{(2-\mathcal T)^{3/2}} .
\]

If only the layer in which the barrier falls by \(k_BT\) at 300 K returns electrons, then \(\ell=5\ {\rm nm}\times\sqrt{25.85/100}=2.54\) nm, \(\mathcal T=0.61\), and the current is multiplied by 0.38. If the full 10 nm counts, \(\mathcal T=0.29\) and the factor is 0.13. These are rough estimates that join a layer defined at 300 K to zero-temperature statistics. At zero temperature they are too high, since \(\lambda\) was taken at the ballistic \(k_F\): at fixed charge, scattering leaves fewer and slower right-movers. With \(\lambda=\pi v\tau/2\) taken at the speed \(v\) of each energy, the factors become 0.25 and 0.07. At 300 K, relative to the ballistic current at 300 K, the same treatment gives 0.37 and 0.14.

A resistance \(R\) at the source contact reduces the overdrive to \(V-JR\). Since \(J\propto V^{3/2}\),

\[
J=J_{\rm ballistic}\left(1-\frac{JR}{V}\right)^{3/2}.
\]

For \(R=100\ \Omega\,\mu\)m the solution is 896 \(\mu\)A/\(\mu\)m. The voltage lost is 0.09 V, and the current is 26 % below the zero-temperature ballistic value.

**The model beside a real device.** For monolayer MoS\(_2\), the two K valleys and a mass near half the free-electron mass are reasonable. The channel length, the insulator thickness and the contact resistance are all at the ambitious end. The field in an SiO\(_2\) layer of 1 nm would be 4.5 MV/cm, and so thin a layer would leak by tunnelling; an insulator of relative permittivity 20 with the same capacitance has a field of 0.88 MV/cm. The assumption that fails most clearly is ballistic transport: scattering alone lowers the current to roughly 0.1 to 0.4 of the ideal value on the estimates above, or to about 0.5 if the band falls by the full 0.5 eV within 5 nm of the barrier top. The current of 1.2 mA/\(\mu\)m is therefore an ideal reference for this band and gate, and no forecast for a fabricated transistor. The influence of the drain on the barrier has not been sized, and at 10 nm it may matter. The electrons were also treated as non-interacting. At \(10^{13}\) cm\(^{-2}\) a Hartree–Fock estimate with screening by the gate and the sheet lowers the filled states by some 20 to 65 meV, as much as \(\eta\) itself. The free-electron \(C_Q\) and \(\eta\) are therefore only a guide for MoS\(_2\), and the current at fixed overdrive could shift by 10 % or more.

Scattering can also alter the valley law. If \(\lambda\ll\ell\), with \(\tau\) and \(\ell\) held fixed, then \(\mathcal T\approx\lambda/\ell\propto k_F\propto g^{-1/2}\) at fixed charge. Together with the factor \(g^{-1/2}\) in the velocity, this gives \(J\propto1/g\) for a degenerate gas. A fixed \(\ell\) describes a flat channel. In the parabolic barrier of part (j), electrons return from the layer in which the band falls by about \(\eta\), so \(\ell\propto\sqrt\eta\propto k_F\). Then \(\mathcal T\) hardly depends on \(g\), and the zero-temperature exponent stays between \(-0.5\) and \(-0.6\). At 300 K it is near \(-0.2\) for the flat and the sloping channel alike. Extra valleys can also open new scattering paths and shorten \(\tau\), which this estimate leaves out. The numerical output below lists the main values used here.

## Calculated quantities

```
valley mass (rough): 0.50 m0; valleys: 2
equivalent oxide thickness: 1.00 nm; overdrive: 0.50 V
drain bias: 0.50 V; channel length: 10.0 nm
insulator capacitance C: 3.453 uF/cm2
half-filled quantum capacitance C_Q: 33.46 uF/cm2
r (one valley): 4.845; C_Q/C (example): 9.691
eta: 46.77 meV; k_F: 0.7834 1/nm
sheet density n: 9.7684e+12 1/cm2
injection velocity: 7.6985e+06 cm/s
saturation current J: 1204.9 uA/um = 1.2049 mA/um
local exponent at fixed overdrive, T=0: -0.3597
J in uA/um at [example eta | example n | example overdrive]:
  g=1: 602.4 | 1703.9 | 1490.1
  g=2: 1204.9 | 1204.9 | 1204.9
  g=4: 2409.7 | 852.0 | 915.4
  g=6: 3614.6 | 695.6 | 766.2
momentum-grid current ratios J(g)/J(1) [fixed eta | fixed n]:
  g=2: 2.0005 | 0.7072
  g=4: 4.0010 | 0.5000
  g=6: 6.0018 | 0.4082
optimum g, this mass and oxide (continuous): 0.413
optimum g, mass ten times lighter: 4.13
oxide thickness for C_Q/C = 2: 0.206 nm
oxide thickness for C_Q/C = 0.1: 0.0103 nm
Neglected effects (rough inputs):
temperature: 300 K; kT: 25.85 meV
eta at this temperature: 42.65 meV; n: 9.8571e+12 1/cm2
J at this temperature: 1538.3 uA/um; change: 27.7 %
fixed-charge exponent at this temperature: -0.223
fixed-overdrive exponent at this temperature: -0.090
drain-injected / source-injected current: 8.9e-09
spin splitting 3.0 meV, J change: -0.41 %
Q valleys at 0.20 eV, charge share: 0.37 %
Q valleys, J change at this temperature: -0.11 %
nonparabolicity, eta/gap for gap 2.0 eV: 2.34 %
barrier drop at half length: 0.10 eV
barrier quantum: 34.92 meV
barrier tunnelling and reflection, J change: 1.77 %
mobility: 50 cm2/Vs; mean free path: 4.05 nm
thermal layer length: 2.54 nm
J factor, scattering in thermal layer: 0.377
J factor, scattering in full channel: 0.129
source contact resistance: 100 ohm um
J with contact resistance: 896.0 uA/um
field in SiO2-equivalent insulator: 4.53 MV/cm
field for relative permittivity 20: 0.88 MV/cm
```
